# Dry thickness of a spin-coated polymer film: scaling with concentration and chain length

## Statement

A polymer solution with initial polymer volume fraction $c_0$ and $N$ repeat units per chain is spun at constant angular speed $\omega$ while solvent evaporates at a constant rate. Let $\nu$ be the exponent that relates chain size to chain length in a good solvent. If the solution is semidilute and entangled, its viscosity follows

$$\eta\propto N^{3}c^{3/(3\nu-1)},$$

and the dry thickness obeys

$$\boxed{h_f\propto N\,c_0^{\,1+1/(3\nu-1)}}$$

With the assumed value $\nu=$ 0.588, the concentration exponent is 2.31.

If the solution is semidilute but unentangled, and the polymer dominates the viscosity, then

$$\eta\propto N\,c^{1/(3\nu-1)},\qquad \boxed{h_f\propto N^{1/3}c_0^{\,1+1/[3(3\nu-1)]}}$$

With the same $\nu$, the concentration exponent is 1.44.

Both laws are cases of one formula. For $\eta(c)=A N^{p}c^{m}$, with $A$, $p$ and $m\ge 0$ constant,

$$h_f=\left[\frac{(m+3)\,e\,A}{2\rho\omega^2}\right]^{1/3}\frac{N^{p/3}\,c_0^{\,1+m/3}}{\left(1-c_0^{\,m+3}\right)^{1/3}}. \tag{1}$$

Here $\rho$ is the density of the solution and $e$ is the volume of solvent evaporated per unit area and time. The scaling laws are the leading behaviour of (1) when $c_0^{m+3}\ll 1$. They compare films made at equal $e$, $\rho$, $\omega$ and solvent viscosity.

## Premises and conventions

1. **Flow.** The layer is thin and flat, with thickness $h(t)$ independent of the radius $r$. The liquid is Newtonian, sticks to the wafer and has no shear stress at its free surface. Viscous stress balances the centrifugal force; other inertia, gravity and surface tension are left out.
2. **Composition.** The polymer volume fraction $c(t)$ is uniform through the layer. Volumes are additive and $\rho$ is constant.
3. **Evaporation.** The rate $e$ is constant until the solvent is gone. The dry film is the state $c=1$.
4. **Initial layer.** The scaling laws refer to the limit of a large initial thickness $h_0$, in which the result no longer depends on $h_0$.
5. **Polymer.** The chains are flexible and the solvent is good. A repeat unit has length $b$ and volume $b^3$. Numerical coefficients in the scaling estimates of viscosity are set to one.

## Proof

### 1. Thinning by rotation

Let $z$ be the height above the wafer and $u(r,z)$ the radial velocity. The force balance is

$$\eta\frac{\partial^2u}{\partial z^2}=-\rho\omega^2r,$$

with $u=0$ at $z=0$ and $\partial u/\partial z=0$ at $z=h$. Two integrations give

$$u=\frac{\rho\omega^2r}{\eta}\left(hz-\frac{z^2}{2}\right).$$

The volume flow per unit length of circumference is therefore

$$Q=\int_0^h u\,dz=\frac{\rho\omega^2r\,h^3}{3\eta}.$$

Conservation of volume, with evaporation included, reads

$$\frac{dh}{dt}=-\frac1r\frac{\partial(rQ)}{\partial r}-e=-\frac{Kh^3}{\eta(c)}-e,\qquad K=\frac{2\rho\omega^2}{3}. \tag{2}$$

The right-hand side does not contain $r$, so a layer that starts uniform stays uniform.

### 2. Polymer balance

The polymer volume per unit area is $s=ch$. Flow removes liquid of composition $c$, while evaporation removes no polymer. Hence

$$\frac{ds}{dt}=-\frac{K c h^3}{\eta(c)}. \tag{3}$$

Differentiate $c=s/h$ and insert (2) and (3):

$$\frac{dc}{dt}=\frac1h\frac{ds}{dt}-\frac{s}{h^2}\frac{dh}{dt}
=-\frac{Kch^2}{\eta}+\frac{Kch^2}{\eta}+\frac{ec}{h}=\frac{ec}{h}. \tag{4}$$

The flow terms cancel because flow removes polymer and solvent in their existing proportion. Since $dc/dt>0$, the volume fraction can replace time as the independent variable.

Dividing (3) by (4), and using $h=s/c$, gives

$$\frac{ds}{dc}=-\frac{Kh^4}{e\,\eta(c)}=-\frac{K s^4}{e\,c^4\eta(c)}.$$

This equation is separable. In terms of $s^{-3}$ it becomes

$$\frac{d}{dc}\,s^{-3}=-3s^{-4}\frac{ds}{dc}=\frac{3K}{e\,c^4\eta(c)}=\frac{2\rho\omega^2}{e\,c^4\eta(c)}.$$

Integrate from $c_0$, where $s=c_0h_0$, to $c=1$, where $s=h_f$:

$$\frac1{h_f^3}=\frac1{(c_0h_0)^3}+\frac{2\rho\omega^2}{e}\int_{c_0}^{1}\frac{dc}{c^4\eta(c)}. \tag{5}$$

The end state is reached in finite time. The solvent volume per unit area, $(1-c)h$, starts finite and falls at a rate of at least $e$. The right-hand side of (5) is finite for positive $\eta$ bounded away from zero, so polymer remains when the solvent is gone.

For $h_0\to\infty$ the first term on the right vanishes. The dry thickness is then set by the competition between evaporation and flow:

$$h_f=\left[\frac{e}{2\rho\omega^2}\right]^{1/3}\left[\int_{c_0}^{1}\frac{dc}{c^4\eta(c)}\right]^{-1/3}. \tag{6}$$

### 3. Power-law viscosity

Insert $\eta=AN^pc^m$ into the integral:

$$\int_{c_0}^{1}\frac{dc}{AN^pc^{m+4}}=\frac{c_0^{-(m+3)}-1}{(m+3)AN^p}
=\frac{1-c_0^{m+3}}{(m+3)AN^p\,c_0^{m+3}}.$$

Substitution into (6) gives (1). Its logarithmic derivatives are

$$\frac{\partial\ln h_f}{\partial\ln N}=\frac p3,\qquad
\frac{\partial\ln h_f}{\partial\ln c_0}=\frac{m+3}{3\left(1-c_0^{m+3}\right)}. \tag{7}$$

The concentration exponent tends to $1+m/3$ when $c_0^{m+3}\ll1$. The unit term comes from the polymer content of the wet layer, and $m/3$ comes from the viscosity.

The same result can be expressed through the wet thickness $h_*$ at which flow and evaporation thin a layer of composition $c_0$ equally fast. Equation (2) gives $h_*^3=e\eta(c_0)/K$, so (1) becomes, at leading order,

$$h_f=c_0h_*\left(\frac{m+3}{3}\right)^{1/3}.$$

The factor in brackets depends on $m$ but on neither $N$ nor $c_0$. A balance of the two rates at the initial composition therefore gives the correct exponents.

### 4. Correlation blobs

In a semidilute solution, let $\xi$ be the correlation length and $g$ the number of repeat units in a chain section of that size. Inside this section, called a blob, the chain has good-solvent statistics. Blobs fill the solution, so

$$\xi=bg^\nu,\qquad c=\frac{gb^3}{\xi^3}=g^{1-3\nu}.$$

Solving for $g$ gives

$$g=c^{-1/(3\nu-1)},\qquad \frac Ng=N c^{1/(3\nu-1)}. \tag{8}$$

Beyond $\xi$, excluded volume and hydrodynamic interactions are taken as screened. A chain is then a random walk of $N/g$ blobs. Each blob has friction coefficient $\eta_s\xi$, where $\eta_s$ is the solvent viscosity. The chain friction and the curvilinear or free diffusion coefficient are

$$\zeta=\frac Ng\,\eta_s\xi,\qquad D=\frac{k_BT}{\zeta}.$$

The polymer contribution to the viscosity is estimated as $\eta=G\tau$, where $G$ is the modulus and $\tau$ the longest relaxation time.

### 5. Entangled solution

Let a strand between entanglements contain $n_e$ blobs, with $n_e$ independent of concentration. The chain is confined to a tube of diameter $a=\xi n_e^{1/2}$. It has $N/(gn_e)$ strands, so the tube length is

$$L=a\,\frac{N}{gn_e}=\frac{\xi}{n_e^{1/2}}\frac Ng.$$

Stress relaxes when the chain has diffused along this length:

$$\tau=\frac{L^2}{D}=\frac{\eta_s\xi^3}{k_BT}\,\frac{(N/g)^3}{n_e}.$$

Each strand contributes $k_BT$ to the modulus and accounts for a volume $n_e\xi^3$, so $G=k_BT/(n_e\xi^3)$. Therefore

$$\eta=G\tau=\frac{\eta_s}{n_e^2}\left(\frac Ng\right)^3
=\frac{\eta_s}{n_e^2}\,N^3c^{3/(3\nu-1)}. \tag{9}$$

Thus $p=3$ and $m=3/(3\nu-1)$. Insertion into (7) gives the first boxed law at leading order.

Entanglement requires $N/g>n_e$. By (8), $N/g$ rises with $c$, so a solution that is entangled at $c_0$ stays entangled as it dries. The ratio of $\eta_s$ to the viscosity (9) is $n_e^2(g/N)^3<1/n_e$, which justifies leaving out the solvent contribution when $n_e\gg1$.

### 6. Unentangled solution

Without entanglements, the longest relaxation time is the time to diffuse the chain size $R=\xi(N/g)^{1/2}$:

$$\tau=\frac{R^2}{D}=\frac{\eta_s\xi^3}{k_BT}\left(\frac Ng\right)^2.$$

Each chain now contributes $k_BT$ to the modulus and accounts for a volume $\xi^3N/g$. Hence

$$\eta=\frac{k_BT}{\xi^3N/g}\,\tau=\eta_s\frac Ng=\eta_sNc^{1/(3\nu-1)}. \tag{10}$$

Thus $p=1$ and $m=1/(3\nu-1)$, and (7) gives the second boxed law. Expressions (9) and (10) agree at the crossover $N/g=n_e$, where both equal $\eta_sn_e$.

At $c=1$, equation (8) gives $N/g=N$. Chains with $N<n_e$ therefore remain unentangled throughout drying in this model. The solvent contribution can be dropped when $N/g\gg1$. Otherwise it is added to (10), and (6) is evaluated with

$$\eta(c)=\eta_s\left[1+Nc^{1/(3\nu-1)}\right]. \tag{11}$$

### 7. Departure from the power law late in drying

The power law need not hold up to $c=1$. Suppose that it holds for $c_0\le c\le c_1$, and that above $c_1$ the viscosity is at least $\eta(c_1)$. Define

$$J_0=\int_{c_0}^{\infty}\frac{dc}{AN^pc^{m+4}}=\frac{1}{(m+3)c_0^3\eta(c_0)},\qquad
q=\left(\frac{c_0}{c_1}\right)^{m+3}.$$

The interval from $c_0$ to $c_1$ contributes $J_0(1-q)$ to the integral in (6). The remaining contribution is nonnegative and is bounded above by

$$\int_{c_1}^{\infty}\frac{dc}{c^4\eta(c_1)}=\frac{1}{3c_1^3\eta(c_1)}=\frac{m+3}{3}\,qJ_0.$$

The complete integral $J$ therefore satisfies

$$1-q\le\frac{J}{J_0}\le1+\frac{mq}{3}.$$

Since $h_f\propto J^{-1/3}$, the dry thickness differs from the leading power law by a factor between $(1+mq/3)^{-1/3}$ and $(1-q)^{-1/3}$. Both bounds tend to one for $c_0\ll c_1$. This proves that the viscosity near the initial composition sets the scaling, even if the viscosity becomes arbitrarily large near dryness. $\square$

## Numerical illustration: a short-chain hydroxystyrene resist model

Consider a model resist solution of short hydroxystyrene chains in a good solvent. Chains with the assumed lengths $N=$ 60 and $N=$ 120 are compared. The assumed number of blobs per entanglement strand is $n_e=$ 150. Both chain lengths lie below $n_e$, so the unentangled description applies at every stage of drying.

The spin speed is $\omega=$ 200 rad/s. The other assumed parameters are $\rho=$ 1000 kg/m³, $\eta_s=$ 0.001 Pa s, $e=$ 500 nm/s and the exponent $\nu=$ 0.588 used above. The viscosity laws (10) and (11), with unit coefficients, are assumed to hold up to $c=1$, and $h_0\to\infty$.

For the shorter chain at $c_0=$ 0.15, equation (8) gives $N/g=$ 5.01. The solution is semidilute, but the solvent contribution is worth retaining in the calculation. The table gives $h_f$ from (1) with viscosity (10), and from (6) with viscosity (11).

| $N$ | $c_0$ | $h_f$, polymer term alone (nm) | $h_f$, solvent term included (nm) |
|---:|---:|---:|---:|
| 60 | 0.15 | 769 | 807 |
| 60 | 0.3 | 2090 | 2130 |
| 120 | 0.15 | 969 | 993 |

The first two rows differ by a doubling of concentration. With the solvent term included, the thickness grows by a factor of 2.64, which corresponds to an effective concentration exponent of 1.40. The leading unentangled law gives the exponent 1.44 and the factor 2.71. The entangled law would give the exponent 2.31 and the factor 4.96.

The first and third rows differ by a doubling of chain length. With the solvent term included, the thickness grows by a factor of 1.23, and the effective chain-length exponent is 0.301. The leading unentangled law gives $1/3$, whereas the entangled law gives 1. The solvent term lowers both effective exponents because it adds a part of the viscosity that depends on neither $N$ nor $c$.